# Why does state-specific multireference coupled cluster need "sufficiency conditions", and where do they come from?

**Question**

I am trying to follow state-specific coupled cluster theory built on the Jeziorski–Monkhorst ansatz, with one cluster operator per reference determinant. I expected to get the amplitudes by projecting the Schrödinger equation, but I end up with fewer equations than unknowns. How do Mukherjee's sufficiency conditions repair this, and why may one swap two reference labels in a single term? In what sense is the result connected, and how does the target energy get into the denominators? An example on trapezoidal H$_4$ would help.

**Answer**

### 1. Premises

Take a finite set of orthonormal spin orbitals, divided into core, active and virtual ones. Work in the space of the $N$ determinants with a fixed electron number, spin projection $S_z$ and Abelian spatial symmetry, all conserved by the Hamiltonian $H$.

The model space is complete: its $M$ references $|\mu\rangle$ are all the determinants of this space with the core full and the virtual orbitals empty. $P$ projects on them, and $Q=1-P$ projects on the $N-M$ external determinants $|l\rangle$.

Let $\tau_\mu^l$ be the excitation operator that empties the spin orbitals occupied in $|\mu\rangle$ but not in $|l\rangle$ and fills those occupied in $|l\rangle$ but not in $|\mu\rangle$, with its sign fixed by $\tau_\mu^l|\mu\rangle=|l\rangle$. The ansatz for one state of energy $E$ is

$$\Psi=\sum_\mu c_\mu e^{T_\mu}|\mu\rangle,\qquad T_\mu=\sum_l t_\mu^l\,\tau_\mu^l .\tag{1}$$

Unless a truncation is stated, $l$ runs over all external determinants.

Count the core holes plus the virtual electrons of a determinant. This count is zero for a reference, and each $\tau_\mu^l$ raises it on any determinant that it does not annihilate. Hence

$$PT_\mu=0,\qquad Pe^{\pm T_\mu}=P .\tag{2}$$

Define

$$\bar H_\mu=e^{-T_\mu}He^{T_\mu},\qquad H^{\rm eff}_{\nu\mu}=\langle\nu|\bar H_\mu|\mu\rangle=\langle\nu|He^{T_\mu}|\mu\rangle ,\tag{3}$$

where the last equality follows from (2).

### 2. The redundancy

Projecting $(H-E)\Psi=0$ on the references gives

$$\sum_\nu H^{\rm eff}_{\mu\nu}c_\nu=Ec_\mu .\tag{4}$$

These $M$ equations account for $E$ and the $M-1$ ratios of the $c_\mu$. That leaves $N-M$ external projections for $M(N-M)$ amplitudes, a surplus of $(M-1)(N-M)$ unknowns.

To identify the surplus, write $e^{T_\mu}|\mu\rangle=|\mu\rangle+u_\mu$, with $u_\mu$ external by (2). The coefficient of $|l\rangle$ in $u_\mu$ is $t_\mu^l$ plus products of amplitudes of lower excitation rank. Any external $u_\mu$ can therefore be converted, rank by rank, into a unique $T_\mu$. For nonzero $c_1,c_2$ and any external vector $w$, the replacement

$$u_1\to u_1+w/c_1,\qquad u_2\to u_2-w/c_2\tag{5}$$

leaves $\Psi$ unchanged. The Schrödinger equation thus does not decide how an external determinant is shared among the references.

Requiring $(H-E)e^{T_\mu}|\mu\rangle=0$ for each $\mu$ cannot settle this for a nondegenerate state. By (2) these $M$ vectors $e^{T_\mu}|\mu\rangle$ are linearly independent, so $E$ would have to be at least $M$-fold degenerate.

### 3. The sufficiency conditions

**Resolve the identity.** Insert $1=e^{T_\mu}(Q+P)e^{-T_\mu}$ to the left of $H$ and use (3):

$$He^{T_\mu}|\mu\rangle=e^{T_\mu}Q\bar H_\mu|\mu\rangle+\sum_\nu e^{T_\mu}|\nu\rangle H^{\rm eff}_{\nu\mu}.\tag{6}$$

Multiply by $c_\mu$, sum over $\mu$ and subtract $E\Psi$:

$$(H-E)\Psi=\sum_\mu e^{T_\mu}(Q\bar H_\mu-E)|\mu\rangle c_\mu+\sum_{\mu,\nu}e^{T_\mu}|\nu\rangle H^{\rm eff}_{\nu\mu}c_\mu .$$

**Exchange the labels.** Both indices of the double sum run over the same finite set, so renaming $\mu\leftrightarrow\nu$ leaves its value unchanged. Collecting terms by the new $\mu$ gives $(H-E)\Psi=\sum_\mu r_\mu$, with

$$r_\mu=e^{T_\mu}(Q\bar H_\mu-E)|\mu\rangle c_\mu+\sum_\nu e^{T_\nu}|\mu\rangle H^{\rm eff}_{\mu\nu}c_\nu .\tag{7}$$

Eliminating $Q\bar H_\mu$ with (6) puts this in the form

$$r_\mu=(H-E)e^{T_\mu}|\mu\rangle c_\mu+\sum_{\nu\ne\mu}\Big(e^{T_\nu}|\mu\rangle H^{\rm eff}_{\mu\nu}c_\nu-e^{T_\mu}|\nu\rangle H^{\rm eff}_{\nu\mu}c_\mu\Big).\tag{8}$$

The exchange has added terms to each reference's share that cancel in pairs in the total.

**Require each share to vanish.** The added postulate is $r_\mu=0$ for every $\mu$. Since $e^{T_\mu}$ is invertible, this is equivalent to $e^{-T_\mu}r_\mu=0$. Equation (2) gives $Pe^{-T_\mu}e^{T_\nu}|\mu\rangle=|\mu\rangle$, so the model and external parts separate as

$$e^{-T_\mu}r_\mu=|\mu\rangle\Big(\sum_\nu H^{\rm eff}_{\mu\nu}c_\nu-Ec_\mu\Big)+R_\mu ,$$

$$R_\mu=Q\bar H_\mu|\mu\rangle c_\mu+\sum_{\nu\ne\mu}Qe^{-T_\mu}e^{T_\nu}|\mu\rangle H^{\rm eff}_{\mu\nu}c_\nu .\tag{9}$$

The term $\nu=\mu$ is absent from $R_\mu$ because $Q|\mu\rangle=0$. The model part reproduces (4), and the external part gives Mukherjee's conditions:

$$\boxed{\langle l|\bar H_\mu|\mu\rangle c_\mu+\sum_{\nu\ne\mu}\langle l|e^{-T_\mu}e^{T_\nu}|\mu\rangle H^{\rm eff}_{\mu\nu}c_\nu=0}\tag{10}$$

There is now one equation for each amplitude. Whenever (4) holds,

$$(H-E)\Psi=\sum_\mu e^{T_\mu}R_\mu ,\tag{11}$$

so (4) and (10) together suffice to make $\Psi$ an eigenvector.

If the $T_\mu$ are truncated, impose (10) for the retained pairs $(\mu,l)$. The counts still match, and (11) expresses the remaining Schrödinger residual through the components of $R_\mu$ that were not imposed.

### 4. Connectedness

Here "connected" means that no term multiplies amplitudes belonging to two noninteracting fragments. Let $H=H_A+H_B$, with each orbital localized on one fragment. Let $a$ and $b$ run over the complete model spaces of the fragments, and for the references $|ab\rangle=|a\rangle\otimes|b\rangle$ try

$$T_{ab}=T_a+T_b,\qquad c_{ab}=c_ac_b .$$

Operators of different fragments commute, since each contains an even number of fermion operators. Therefore $\bar H_{ab}=\bar H_a+\bar H_b$, and (2) and (3) give

$$H^{\rm eff}_{ab,a'b'}=H^{\rm eff}_{aa'}\,\delta_{bb'}+\delta_{aa'}\,H^{\rm eff}_{bb'} .$$

The fragment versions of (4) then imply (4) for the pair, with $E=E_A+E_B$.

References that differ on both fragments are not coupled. If they differ on $A$ alone, the amplitudes of $B$ cancel from the coupling term:

$$e^{-T_{ab}}e^{T_{a'b}}=e^{-T_a}e^{T_{a'}} .$$

The same holds with the fragments interchanged, so (9) becomes

$$R_{ab}=R_a\otimes|b\rangle c_b+|a\rangle c_a\otimes R_b .\tag{12}$$

Apart from the common factor $c_b$, the equations for $A$ contain nothing from $B$. Projections on determinants that are external on both fragments vanish identically.

References with other fragment quantum numbers are given zero coefficients. Because $H$ and $T_{ab}$ conserve those numbers, their equations read $0=0$. Fragment solutions thus combine into a solution with additive energy, also when all cluster operators are truncated at a common rank.

### 5. The denominators

Expand (10) to first order in the amplitudes, writing $H_{ll}=\langle l|H|l\rangle$ and likewise for other elements. In the first term, $\bar H_\mu=H+[H,T_\mu]+O(T^2)$. Since $(\tau_\mu^l)^\dagger|l\rangle=|\mu\rangle$, the amplitude $t_\mu^l$ enters it with the factor

$$\langle l|[H,\tau_\mu^l]|\mu\rangle c_\mu=(H_{ll}-H_{\mu\mu})c_\mu .$$

In the coupling term,

$$\langle l|e^{-T_\mu}e^{T_\nu}|\mu\rangle=\langle l|T_\nu|\mu\rangle-t_\mu^l+O(T^2).$$

The piece $-t_\mu^l$ does not depend on $\nu$, so (4) performs the sum:

$$-t_\mu^l\sum_{\nu\ne\mu}H^{\rm eff}_{\mu\nu}c_\nu=-t_\mu^l\,(E-H^{\rm eff}_{\mu\mu})c_\mu .$$

As $H^{\rm eff}_{\mu\nu}=H_{\mu\nu}+O(T)$, the reference energy $H_{\mu\mu}$ cancels between the two contributions. With $k$ running over external determinants,

$$(E-H_{ll})\,t_\mu^l c_\mu=H_{l\mu}c_\mu+\sum_{k\ne l}\langle l|[H,\tau_\mu^k]|\mu\rangle t_\mu^kc_\mu+\sum_{\nu\ne\mu}\langle l|T_\nu|\mu\rangle H_{\mu\nu}c_\nu+O(T^2).\tag{13}$$

For $c_\mu\neq0$, the energy denominator of $t_\mu^l$ is therefore $E-H_{ll}$. If $E$ is the nondegenerate lowest eigenvalue and $P\Psi\ne0$, the variational principle gives $H_{ll}>E$. The denominator then stays nonzero even if an external determinant is degenerate with a reference.

### 6. Trapezoidal H$_4$

Model the trapezoid by one orthonormal orbital per atom and the Hubbard Hamiltonian

$$H=-\sum_{\langle ij\rangle,\sigma}\beta_{ij}\big(d^\dagger_{i\sigma}d_{j\sigma}+d^\dagger_{j\sigma}d_{i\sigma}\big)+U\sum_i n_{i\uparrow}n_{i\downarrow},$$

where $\langle ij\rangle$ runs over the four sides and $n_{i\sigma}=d^\dagger_{i\sigma}d_{i\sigma}$. The assumed parameters are $\beta_{ij}$ = 4 eV on the three equal sides, $\beta_{ij}$ = 3 eV on the longer side, and $U$ = 6 eV. All results below belong to this model.

The eigenvectors $\phi_1,\dots,\phi_4$ of the hopping term, in order of rising energy, are even, odd, even and odd under the mirror that interchanges the two legs. Take $\phi_1$ as core, $\phi_2,\phi_3$ as active and $\phi_4$ as virtual.

Consider four electrons with $S_z=0$ and even parity. Of the six orbital pairs available to each spin, four are odd and two even, so $N=4^2+2^2=20$. With closed shells phased as products of $\uparrow\downarrow$ pairs, the references are

$$|1\rangle=|\phi_1^2\phi_2^2\rangle,\qquad|2\rangle=|\phi_1^2\phi_3^2\rangle .$$

The untruncated ansatz has 36 amplitudes for 18 external projections.

Diagonalizing $H$ gives the lowest energy $E$ = -11.7182 eV, with $c_1$ = 0.8903 and $c_2$ = -0.4553 in the normalization $c_1^2+c_2^2=1$. The lowest eigenvalue of $QHQ$ on the external space lies 6.15 eV above $E$, so $G=(E-QHQ)^{-1}$ exists there.

With $h_\mu=QH|\mu\rangle$, the external projections give $Q\Psi=G(h_1c_1+h_2c_2)$. Every way of sharing this vector between the references has the form

$$u_1=G(h_1+v/c_1),\qquad u_2=G(h_2-v/c_2),$$

where the external vector $v$ holds the 18 surplus parameters.

An operator in $T_1$ annihilates $|2\rangle$ unless all the electrons it moves go from $\phi_1$ to $\phi_4$, and the same is true of $T_2$ acting on $|1\rangle$. The single excitations of this kind are odd, which leaves $\phi_1^2\to\phi_4^2$. Call its amplitudes $t_1$ and $t_2$, and set $|l_1\rangle=|\phi_2^2\phi_4^2\rangle$, $|l_2\rangle=|\phi_3^2\phi_4^2\rangle$. Then

$$e^{T_1}|2\rangle=|2\rangle+t_1|l_2\rangle,\qquad e^{T_2}|1\rangle=|1\rangle+t_2|l_1\rangle,\qquad t_\mu=\langle l_\mu|u_\mu\rangle .$$

Equation (4) holds for every $v$, so (8) reduces to

$$r_1=-r_2=z-v,\qquad z=t_2H^{\rm eff}_{12}c_2\,|l_1\rangle-t_1H^{\rm eff}_{21}c_1\,|l_2\rangle .$$

The sufficiency conditions become $v=z$, where $z$ depends on $v$ through the amplitudes and $H^{\rm eff}$. Iterating the two components from $v=0$ gives the last column:

| Quantity | $v=0$ | $v=z$ |
|---|---|---|
| $t_1$ | -0.04605 | -0.04709 |
| $t_2$ | -0.04315 | -0.04713 |
| $c_1\langle l_1\vert u_1\rangle$ | -0.04099 | -0.04193 |
| $c_2\langle l_1\vert u_2\rangle$ | -0.01238 | -0.01145 |
| their sum, $\langle l_1\vert\Psi\rangle$ | -0.05338 | -0.05338 |
| lower eigenvalue of $H^{\rm eff}$ (eV) | -11.7182 | -11.7182 |
| $\lVert r_1\rVert$ (eV) | 0.0664 | below 1 × 10⁻⁸ |

Both columns describe the same eigenvector with the same energy. The first has $r_1\ne0$, which shows that the conditions are not necessary. The second satisfies all 36 equations (10) and thereby specifies each reference's share of every external determinant.